# Differential mobility of the Caughey-Thomas formula and the GaN velocity peak

## Problem

In a device model, the drift speed of electrons in a uniform, steady electric field is often described by the Caughey-Thomas formula

$$v(E)=\frac{\mu_0E}{\left[1+u^\beta\right]^{1/\beta}},\qquad u=\frac{\mu_0E}{v_s}.$$

Here $E\ge 0$ and $v$ are magnitudes, so the sign of the electron charge plays no part. The low-field mobility $\mu_0$, the saturation velocity $v_s$ and the exponent $\beta$ are positive constants, independent of the field. The differential mobility is the slope $\mu_d=dv/dE$. It differs from the ratio $v/E$, which is positive whenever the electrons drift at all.

Transport calculations for bulk GaN typically give a velocity that rises to a peak and then falls as the field grows further.

1. Estimate $\mu_d$ well below and well above the field at which the formula begins to saturate.
2. Find $\mu_d$ at every field and determine its sign.
3. Decide whether some choice of the three constants can reproduce a velocity peak. If none can, find how large the error must be.
4. Decide whether the answer survives if the constants change with a temperature that depends on the field.

For numbers, take $\mu_0=1000$ cm²/Vs, $v_s=1.5\times10^7$ cm/s, $\beta=2$ and fields up to 500 kV/cm. These are rough, GaN-like values.

## First estimate by scaling

The constants define one characteristic field, at which $u=1$:

$$E_0=\frac{v_s}{\mu_0}=\frac{1.5\times10^7\ \text{cm/s}}{1000\ \text{cm}^2/\text{Vs}}=15\ \text{kV/cm}.$$

Well below $E_0$ the term $u^\beta$ is small, so $v\approx\mu_0E$ and $\mu_d\approx\mu_0$.

Well above $E_0$, it helps to take $u^\beta$ out of the bracket. Since $(u^\beta)^{1/\beta}=u$ and $\mu_0E=v_su$,

$$v=\frac{v_su}{u\left[1+u^{-\beta}\right]^{1/\beta}}
=v_s\left[1+u^{-\beta}\right]^{-1/\beta}
\approx v_s\left(1-\frac{u^{-\beta}}{\beta}\right).$$

The last form is the first-order binomial expansion. The velocity falls short of $v_s$ by $v_su^{-\beta}/\beta$. A quantity proportional to $E^{-\beta}$ decreases at the rate $\beta/E$ times itself, and a decreasing shortfall means an increasing velocity. Hence

$$\mu_d\approx\frac{\beta}{E}\,\frac{v_su^{-\beta}}{\beta}
=\frac{v_s}{E}\,u^{-\beta}=\mu_0u^{-1-\beta},$$

where $v_s/E=\mu_0/u$ was used.

Both ends of the curve therefore rise. This does not yet exclude a peak: a curve could overshoot near $E_0$, fall, and then approach $v_s$ from below. The estimate is silent about the region $u\sim1$, so the slope is needed there as well.

## Exact solution

### The slope

Write $s=1+u^\beta$, so that $v=\mu_0E\,s^{-1/\beta}$. For $E>0$, $u$ is proportional to $E$, which gives $du/dE=u/E$ and

$$\frac{ds}{dE}=\beta u^{\beta-1}\frac{du}{dE}=\frac{\beta u^\beta}{E}.$$

The product rule and the chain rule then give

$$\frac{dv}{dE}=\mu_0s^{-1/\beta}
+\mu_0E\left(-\frac1\beta\right)s^{-1/\beta-1}\,\frac{\beta u^\beta}{E}.$$

In the second term the factors $E$ and $\beta$ cancel:

$$\frac{dv}{dE}=\mu_0s^{-1/\beta}-\mu_0u^\beta s^{-1/\beta-1}
=\mu_0s^{-1/\beta-1}\left(s-u^\beta\right).$$

By the definition of $s$, the last bracket equals one. Therefore

$$\boxed{\mu_d(E)=\frac{\mu_0}{\left[1+u^\beta\right]^{1+1/\beta}}}$$

The point $E=0$ needs separate care, because for $\beta<1$ the function $u^\beta$ has no finite slope there. Since $v(0)=0$, the slope on the side $E\ge0$ is

$$\mu_d(0)=\lim_{E\to0}\frac{v(E)}{E}
=\lim_{u\to0}\mu_0\left[1+u^\beta\right]^{-1/\beta}=\mu_0,$$

which agrees with the boxed formula for every positive $\beta$.

### The sign

The numerator $\mu_0$ is positive. The bracket is at least one, and a real power of a positive number is positive. Hence $\mu_d>0$ at every finite field. The slope tends to zero as $E\to\infty$, but it does not reach zero.

A function with a positive slope throughout an interval is strictly rising, by the mean value theorem. So $v(E_2)>v(E_1)$ whenever $E_2>E_1$. The curve has neither a maximum at a finite field nor a falling branch.

The same conclusion follows without a derivative. Raise the original formula to the power $-\beta$:

$$v^{-\beta}=\frac{1+u^\beta}{(\mu_0E)^\beta}
=(\mu_0E)^{-\beta}+v_s^{-\beta}.$$

The first term on the right falls as $E$ grows and the second is constant. Thus $v^{-\beta}$ falls, and $v$ rises. The second term also shows that $v^{-\beta}>v_s^{-\beta}$, so $v<v_s$ at every finite field. In this formula saturation is an approach from below.

The limit of very large $\beta$ shows how sharp the bend can become. For $u<1$, $u^\beta\to0$ and the slope tends to $\mu_0$. For $u>1$, it tends to zero. The curve becomes a straight rise followed by a plateau. Even this limiting shape has no descending part.

### Why refitting cannot produce the peak

A peak requires two fields $E_1<E_2$ with $v(E_1)>v(E_2)$. A strictly rising curve excludes this for every choice of positive constants.

The unavoidable error can be bounded. Let the target curve have the value $v_p$ at $E_1$ and a smaller value $v_2$ at $E_2>E_1$. Let $g(E)$ be any strictly rising curve used to fit it. The amount by which $g$ is too low at $E_1$, added to the amount by which it is too high at $E_2$, is

$$[v_p-g(E_1)]+[g(E_2)-v_2]
=(v_p-v_2)+[g(E_2)-g(E_1)]>v_p-v_2.$$

The two absolute errors have at least this sum, so the larger of them exceeds $(v_p-v_2)/2$.

For an example with a peak, take the trial curve

$$v_{\rm trial}(E)=\frac{\mu_0E+v_sx^7}{1+6x^{0.8}+x^7},
\qquad x=\frac{E}{180\ \text{kV/cm}},$$

with the same $\mu_0$ and $v_s$. Its round parameters were chosen to give the typical GaN shape. It is neither a measurement nor a transport calculation. Numerical maximization puts its peak at about 179 kV/cm, with $v_p=2.438\times10^7$ cm/s. At 500 kV/cm it has fallen to $1.522\times10^7$ cm/s. The largest error of any rising fit over this range must therefore exceed

$$\frac{2.438-1.522}{2}\times10^7\ \text{cm/s}
=0.458\times10^7\ \text{cm/s}.$$

A grid search over all three Caughey-Thomas constants, minimizing the largest error between 1 and 500 kV/cm, comes down to this bound within the digits shown. Its best constants are $\mu_0=600$ cm²/Vs, $v_s=1.98\times10^7$ cm/s and $\beta=4$. The fitted plateau lies midway between $v_p$ and $v_2$, dividing the error equally between the peak and the high-field end. This compromise contains no peak. Its lower mobility of 600 cm²/Vs gains almost nothing: with $\mu_0=1000$ cm²/Vs and $\beta=2$ kept, $v_s=1.987\times10^7$ cm/s already brings the largest error down to about $0.46\times10^7$ cm/s.

With the same $\mu_0=1000$ cm²/Vs and $\beta=2$, one can also raise $v_s$ further, until the formula passes through the peak. The reciprocal relation gives, in units of $10^7$ cm/s,

$$v_s=\left[2.438^{-2}-17.87^{-2}\right]^{-1/2}=2.461,$$

where $17.87$ is $\mu_0E$ at the peak field. The formula then gives $2.458\times10^7$ cm/s at 500 kV/cm, which is $0.936\times10^7$ cm/s above the trial curve. The largest error has moved from the peak to the high-field end. The formula is now also too high at intermediate fields: at 50 kV/cm it gives $2.21\times10^7$ cm/s, against $1.59\times10^7$ cm/s for the trial curve.

### When the constants follow the temperature

The proof used constant parameters. Suppose instead that current heats the layer, and that $\mu_0$ and $v_s$ fall with temperature while $\beta$ stays fixed. Write $v=f(E,T)$, where $f$ is the Caughey-Thomas formula with the constants belonging to $T$. Let the steady temperature be

$$T=T_0+r\,vE,\qquad r=R\,q\,n\,d.$$

Here $q$ is the elementary charge, $n$ the electron density, $d$ the layer thickness and $R$ the thermal resistance for unit area. The relation holds because $qnvE$ is the heat produced per unit volume and time, and multiplication by $d$ gives the heat per unit area.

Let subscripts denote partial derivatives. Along the heated curve,

$$\frac{dv}{dE}=f_E+f_T\frac{dT}{dE},\qquad
\frac{dT}{dE}=r\left(v+E\frac{dv}{dE}\right).$$

Substituting the second equation into the first and collecting the terms in $dv/dE$ gives

$$\frac{dv}{dE}=\frac{f_E+r\,v\,f_T}{1-r\,E\,f_T}.$$

The isothermal slope $f_E$ is the boxed result at temperature $T$, and it remains positive. The reciprocal relation shows that $f_T<0$: when $\mu_0$ and $v_s$ fall, $v^{-\beta}$ rises. The denominator is then greater than one, while the numerator is negative if $r\,v\,|f_T|>f_E$. Heating can thus produce a falling curve.

For an example, assume $\mu_0\propto T^{-1.5}$, $v_s\propto T^{-0.5}$, $T_0=300$ K, $n=10^{17}$ cm⁻³, $d=200$ nm and $R=10^{-4}$ K cm²/W. This $R$ is small. It equals the resistance of about 1.5 µm of GaN with a conductivity of 1.5 W/(cm K), so the layer sits on a nearly ideal heat sink. A 100 µm substrate with a conductivity of 3.7 W/(cm K) and planar heat flow would add 27 times as much. The example therefore shows the mechanism, not the temperature of a real device. The assumed values give $r=3.20\times10^{-11}$ K per V/s. At 200 kV/cm the self-consistent temperature is 385 K. There $f_E=0.604$ cm²/Vs and $r\,v\,f_T=-7.380$ cm²/Vs. Their sum is $-6.776$ cm²/Vs, and division by the denominator gives a total slope of $-6.09$ cm²/Vs.

The heated curve has a maximum of $1.39\times10^7$ cm/s near 70 kV/cm and falls to $1.17\times10^7$ cm/s at 500 kV/cm, where the layer is at 488 K. This maximum does not represent the isothermal GaN peak. With these constants it lies below even the cold saturation velocity, and it depends on the thermal resistance. If the temperature were held fixed while the field was swept, the fall would disappear.

## Comparison of the estimate with the exact result

At $E=15$ kV/cm, $u=1$, and the exact formulas give

$$v=\frac{1.5\times10^7}{\sqrt2}=1.061\times10^7\ \text{cm/s},\qquad
\mu_d=\frac{1000}{2^{3/2}}=353.6\ \text{cm}^2/\text{Vs}.$$

At 150 kV/cm, $u=10$, and $\mu_d=1000/101^{3/2}=0.985$ cm²/Vs. The high-field estimate gives $1000/10^3=1$ cm²/Vs. The table uses the low-field estimate up to $E_0$ and the high-field estimate above it.

| $E$ (kV/cm) | Estimated $\mu_d$ (cm²/Vs) | Exact $\mu_d$ (cm²/Vs) |
|---:|---:|---:|
| 5 | 1000 | 854 |
| 15 | 1000 | 354 |
| 50 | 27.0 | 23.7 |
| 150 | 1.00 | 0.985 |
| 500 | 0.0270 | 0.0270 |

The ratio of estimate to exact value is $[1+u^\beta]^{1+1/\beta}$ below $E_0$ and $[1+u^{-\beta}]^{1+1/\beta}$ above it. Both ratios exceed one, and both are largest at $u=1$, where they equal $2^{1+1/\beta}$, or 2.83 for $\beta=2$. The scaling argument therefore overestimates the slope most at the crossover, but misses no change of sign.

The trial curve behaves differently. Its slope at 200 kV/cm is about $-30$ cm²/Vs, whereas the Caughey-Thomas slope is $+0.42$ cm²/Vs. In a uniform sample with fixed electron density, the current density is $J=qnv$, so $dJ/dE=qn\mu_d$. The two curves thus predict differential conductivities of opposite sign at this field.

## The numbers beside real GaN

Calculated peaks for bulk GaN are roughly $2.5$ to $3\times10^7$ cm/s at fields of order 150 to 200 kV/cm, so the trial peak lies just below the lower end of this range. The mobility of 1000 cm²/Vs is on the high side for bulk material doped at $10^{17}$ cm⁻³. For the chosen constants, the trial velocity at its peak field is 1.63 times the Caughey-Thomas value. Real power devices also run hot. With the assumed temperature laws, going from 300 to 425 K lowers the Caughey-Thomas velocity at 150 kV/cm from $1.49$ to $1.25\times10^7$ cm/s, a fall of 16%. In short devices the velocity need not follow the local field. For an assumed energy relaxation time of 0.2 ps, an electron moving at $v_s$ travels 30 nm while its energy adjusts, so a local $v(E)$ requires the field to vary little over that distance.

The formula remains useful where a rising, saturating velocity is an adequate description, for example when the fields of interest stay well below the peak and the constants are fitted to that range. The fitted $v_s$ is then only a fit parameter. For the trial curve between 1 and 90 kV/cm, the fit with the smallest largest relative error, about 0.5%, has $\mu_0\approx1040$ cm²/Vs, $\beta\approx0.68$ and $v_s\approx3.8\times10^7$ cm/s. An error within 3% is reached for $v_s$ from about $3$ to $5\times10^7$ cm/s if $\mu_0$ and $\beta$ are refitted, whereas with $\beta=2$ the error cannot be brought below about 17%. These values of $v_s$ are far above the velocity at high field, so the fit must not be used beyond the fitted range. A calculation that depends on negative differential mobility needs a velocity law with a falling branch, or a transport model that produces one.
